# Why a Hybrid's Exchange Fraction Is Near the Inverse Electronic Permittivity: a numerical check

```python
"""Why dielectric-dependent hybrids take an exact-exchange fraction near 1/eps_inf.

Result under test: a fast polarizable medium replaces the bare interaction v by
the screened W in the exchange term; W/v tends to 1/eps_inf at long range; the
fraction that makes a defect energy linear in occupation has the same limit.

Symbols: A polarizability volume (nm^3), L lattice constant (nm), a standard
deviation of the Gaussian orbital density (nm), U bare and W screened
self-repulsion, K_sl curvature of semilocal exchange, alpha exchange fraction.
Lengths in nm, energies in eV; COUL = e^2/(4 pi eps0) in eV nm.
The model is a lattice of induced dipoles with rough silica-like parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve
from scipy.optimize import brentq
from scipy.special import erf

COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9
L, A, SMEAR = 0.357, 0.0029, 0.05
VALENCE_ELECTRONS = 16
EPS_STATIC, POROSITY, R_DENSE = 3.9, 0.30, 1.0
OMEGA_MEDIUM, K_BARE = 15.0, 1.0
VOL = L**3
WIDTHS = np.array([0.06, 0.10, 0.15, 0.20, 0.30, 0.50, 0.80])
REF = 1  # index of the reference orbital, a = 0.10 nm

# ---------- lattice of polarizable units, reciprocal space ----------
idx = np.arange(-4, 5)
n_vec = np.array(np.meshgrid(idx, idx, idx, indexing="ij")).reshape(3, -1).T
G_VEC = 2 * np.pi / L * n_vec
# phase of a charge at the body centre of the cell
PHASE = np.where(n_vec.sum(axis=1) % 2 == 0, 1.0, -1.0)
SELF_TERM = 1 / (6 * np.sqrt(np.pi) * SMEAR**3)


def response_matrix(k, k2):
    """Inverse polarizability plus dipole coupling, own field removed."""
    weight = 4 * np.pi / VOL * np.exp(-k2 * SMEAR**2) / k2
    return np.eye(3) * (1 / A - SELF_TERM) + (k * weight[:, None]).T @ k


def lattice_eps(direction):
    unit = np.array(direction, float) / np.linalg.norm(direction)
    k = G_VEC + 1e-3 * unit
    m = response_matrix(k, (k**2).sum(axis=1))
    return 1 / (1 - 4 * np.pi / VOL * unit @ np.linalg.solve(m, unit))


x_cm = 4 * np.pi * A / (3 * VOL)
eps_inf = (1 + 2 * x_cm) / (1 - x_cm)
eps_100, eps_111 = lattice_eps([1, 0, 0]), lattice_eps([1, 1, 1])
assert abs(eps_100 / eps_inf - 1) < 2e-3
assert abs(eps_111 / eps_inf - 1) < 2e-3

# The 1/q^2 peak is subtracted on the grid and added back analytically.
N_Q = 14
q_axis = (np.arange(N_Q) + 0.5 - N_Q / 2) * 2 * np.pi / (L * N_Q)
q_grid = np.array(np.meshgrid(q_axis, q_axis, q_axis,
                              indexing="ij")).reshape(3, -1).T
peak = 1 - 1 / eps_100
remainder = np.empty((len(q_grid), len(WIDTHS)))
for i, q in enumerate(q_grid):
    k = G_VEC + q
    k2 = (k**2).sum(axis=1)
    damp = np.exp(-0.5 * np.outer(k2, WIDTHS**2 + SMEAR**2))
    field = 4 * np.pi / VOL * (k * (PHASE / k2)[:, None]).T @ damp
    gain = (field * np.linalg.solve(response_matrix(k, k2), field)).sum(axis=0)
    head = (np.exp(-np.outer(k2, WIDTHS**2)) / k2[:, None]).sum(axis=0)
    remainder[i] = gain - peak * 4 * np.pi / VOL * head

U = COUL / (np.sqrt(np.pi) * WIDTHS)
relaxation = COUL * remainder.mean(axis=0) + peak * U
W = U - relaxation
ratio = W / U
assert abs(ratio[5] - 1 / eps_inf) < 0.01
assert abs(ratio[6] - 1 / eps_inf) < 0.005
assert ratio[0] > 1 / eps_inf + 0.05

# screened interaction of two equal orbitals some cells apart
tail = {}
for cells in (1, 2, 4):
    dist = cells * L
    bare = COUL * erf(dist / (2 * WIDTHS[REF])) / dist
    wave = np.cos(q_grid[:, 0] * dist)
    screening = COUL * (remainder[:, REF] * wave).mean() + peak * bare
    tail[cells] = 1 - screening / bare
assert abs(tail[4] - 1 / eps_inf) < 0.02


# ---------- same orbital in a real-space cluster of dipoles ----------
# the dipoles couple as points; the driving field is averaged over SMEAR
def enclosed(r, sigma):
    return (erf(r / (np.sqrt(2) * sigma))
            - np.sqrt(2 / np.pi) * r / sigma * np.exp(-r**2 / (2 * sigma**2)))


half = np.arange(-7, 7) + 0.5
sites = L * np.array(np.meshgrid(half, half, half,
                                 indexing="ij")).reshape(3, -1).T
sites = sites[np.linalg.norm(sites, axis=1) < 6.2 * L]
n_sites = len(sites)
sep = sites[:, None, :] - sites[None, :, :]
r_sep = np.linalg.norm(sep, axis=2)
np.fill_diagonal(r_sep, 1.0)
matrix = np.empty((n_sites, 3, n_sites, 3))
for i in range(3):
    for j in range(3):
        block = ((i == j) - 3 * sep[:, :, i] * sep[:, :, j] / r_sep**2)
        block = block / r_sep**3
        np.fill_diagonal(block, (i == j) / A)
        matrix[:, i, :, j] = block
r_site = np.linalg.norm(sites, axis=1)
sigma_tot = np.hypot(WIDTHS[REF], SMEAR)
drive = (sites * (enclosed(r_site, sigma_tot) / r_site**3)[:, None]).ravel()
moments = solve(matrix.reshape(3 * n_sites, -1), drive, assume_a="pos")
r_cluster = (3 * n_sites * VOL / (4 * np.pi)) ** (1 / 3)
# polarization missing outside the cluster is added as a continuum
W_cluster = (U[REF] - COUL * drive @ moments
             - COUL * (1 - 1 / eps_inf) / r_cluster)
# tolerance: the cluster surface is stepped, not a smooth sphere
assert abs(W_cluster / W[REF] - 1) < 0.01

# ---------- quantum test: is exchange itself screened? ----------
lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)


def annihilator(mode):
    out = np.eye(1)
    for m in range(4):
        out = np.kron(out, sign if m < mode else lower if m == mode else one)
    return out


# modes: a-up, a-down, b-up, b-down
c = [annihilator(m) for m in range(4)]
occ = np.array([np.diag(op.T @ op) for op in c])
swaps = [(0, 2), (2, 0), (1, 3), (3, 1)]
transition = sum(c[p].T @ c[q] for p, q in swaps)
pair_exchange = 0.5 * sum(c[p].T @ c[r].T @ c[s] @ c[q]
                          for p, q in swaps for r, s in swaps)


def electron_medium(gap, omega):
    """Exact singlet-triplet splitting and one-electron shift (eV).

    The coupling is set so that the static W_p = -(1 - 1/eps_inf) K_BARE.
    """
    g = np.sqrt((1 - 1 / eps_inf) * K_BARE * omega / 2)
    n_b = 14
    b = np.diag(np.sqrt(np.arange(1, n_b)), 1)
    h = (np.kron(np.diag(gap * (occ[2] + occ[3])) + K_BARE * pair_exchange,
                 np.eye(n_b))
         + np.kron(np.eye(16), omega * np.diag(np.arange(n_b)))
         + g * np.kron(transition, b + b.T))
    number = np.repeat(occ.sum(axis=0), n_b)
    spin = np.repeat(occ[0] + occ[2] - occ[1] - occ[3], n_b)
    parity = (np.repeat(occ[2] + occ[3], n_b)
              + np.tile(np.arange(n_b), 16)) % 2

    def levels(n_el, twice_sz, par):
        keep = np.where((number == n_el) & (spin == twice_sz)
                        & (parity == par))[0]
        return np.linalg.eigvalsh(h[np.ix_(keep, keep)])

    triplet = levels(2, 2, 1)[0]
    mixed = levels(2, 0, 1)
    assert abs(mixed[0] - triplet) < 1e-8
    return mixed[1] - triplet, levels(1, 1, 0)[0]


split_static = 2 * K_BARE / eps_inf
hole_static = -0.5 * (1 - 1 / eps_inf) * K_BARE
split_fast, hole_fast = electron_medium(1.0, 1500.0)
assert abs(split_fast - split_static) < 1e-3
assert abs(hole_fast - hole_static) < 1e-3
split_1, _ = electron_medium(1.0, OMEGA_MEDIUM)
split_5, _ = electron_medium(5.0, OMEGA_MEDIUM)
assert abs(split_1 / split_static - 1) < 0.02
assert split_5 < split_1 < split_static

# ---------- linearity of the energy in the defect occupation ----------
n_up_host = VALENCE_ELECTRONS / VOL / 2
C_X = 0.75 * (3 / np.pi) ** (1 / 3) * 2 ** (1 / 3)


def semilocal_exchange(f, a):
    """Local spin-density exchange energy added by occupation f (eV)."""
    r = np.linspace(0, 9 * a, 2001)
    dens = np.exp(-r**2 / (2 * a**2)) / (2 * np.pi * a**2) ** 1.5
    diff = (n_up_host + f * dens) ** (4 / 3) - n_up_host ** (4 / 3)
    return -COUL * C_X * simpson(4 * np.pi * r**2 * diff, x=r)


def bend(energy):
    return 4 * (energy(1.0) + energy(0.0) - 2 * energy(0.5))


def hybrid_curvature(alpha, i):
    def energy(f):
        return (0.5 * f**2 * ((1 - alpha) * U[i] - relaxation[i])
                + (1 - alpha) * semilocal_exchange(f, WIDTHS[i]))
    return bend(energy)


K_sl = np.array([bend(lambda f, a=a: semilocal_exchange(f, a))
                 for a in WIDTHS])
kernel = -COUL * C_X * 4 / 9 * n_up_host ** (-2 / 3)
K_wide = kernel / (8 * np.pi**1.5 * WIDTHS[5] ** 3)
assert abs(K_sl[5] / K_wide - 1) < 0.02
alpha_lin = np.array([brentq(hybrid_curvature, 0.0, 1.2, args=(i,))
                      for i in range(len(WIDTHS))])
assert np.allclose(alpha_lin, (W + K_sl) / (U + K_sl), atol=1e-6)
assert abs(alpha_lin[5] - 1 / eps_inf) < 0.01
assert abs(alpha_lin[6] - 1 / eps_inf) < 0.006
assert hybrid_curvature(0.0, REF) > 0 > hybrid_curvature(1.0, REF)


# ---------- neglected effects: ions and pores ----------
def field_repulsion(eps_in, eps_out, radius):
    """Self-repulsion from the field energy, permittivity stepping at radius."""
    def integrand(r):
        return (enclosed(r, WIDTHS[REF]) / r) ** 2
    inner = quad(integrand, 0, radius, limit=200, points=[0.1, 0.3])[0]
    outer = quad(integrand, radius, np.inf)[0]
    return COUL * (inner / eps_in + outer / eps_out)


assert abs(field_repulsion(1, 1, R_DENSE) / U[REF] - 1) < 1e-6
ionic_energy = 0.5 * (field_repulsion(eps_inf, eps_inf, R_DENSE)
                      - field_repulsion(EPS_STATIC, EPS_STATIC, R_DENSE))
eps_film = eps_inf * ((2 * eps_inf + 1 - 2 * POROSITY * (eps_inf - 1))
                      / (2 * eps_inf + 1 + POROSITY * (eps_inf - 1)))
# a pore coated with skeleton must leave a uniform field outside undisturbed
r1 = POROSITY ** (1 / 3)
boundary = np.array([
    [r1, -r1, -1 / r1**2, 0],
    [1, -eps_inf, 2 * eps_inf / r1**3, 0],
    [0, 1, 1, -1],
    [0, eps_inf, -2 * eps_inf, 2 * eps_film]])
outside_dipole = np.linalg.solve(boundary, [0, 0, -1, -eps_film])[3]
assert abs(outside_dipole) < 1e-10
pore_shift = (field_repulsion(eps_inf, eps_film, R_DENSE)
              - field_repulsion(eps_inf, eps_inf, R_DENSE)) / U[REF]
naive_shift = 1 / eps_film - 1 / eps_inf
assert 0 < pore_shift < 0.5 * naive_shift

# ---------- numbers for the text ----------
print(f"lattice constant {L:.3f} nm, polarizability {A:.4f} nm^3")
print(f"eps_inf: Clausius-Mossotti {eps_inf:.4f}")
print(f"eps_inf: lattice sum [100] {eps_100:.4f}, [111] {eps_111:.4f}")
print(f"1/eps_inf = {1 / eps_inf:.4f}")
print("Screened/bare interaction of two orbitals (a = 0.10 nm):")
for cells, value in tail.items():
    print(f"  R = {cells * L:.3f} nm: W/v = {value:.4f}")
print("Orbital: a (nm), U (eV), W (eV), W/U, K_sl (eV), alpha_linear")
for row in zip(WIDTHS, U, W, ratio, K_sl, alpha_lin):
    print("  %.2f  %7.3f  %6.3f  %.4f  %8.4f  %.4f" % row)
print(f"W at a = 0.10 nm from {n_sites} dipoles, smeared driving field: {W_cluster:.3f} eV")
print("Curvature left at a = 0.10 nm:")
for alpha in (0.0, 0.25, 1 / eps_inf, 1.0):
    print(f"  alpha = {alpha:.3f}: {hybrid_curvature(alpha, REF):+.3f} eV")
print(f"Two-electron model: bare exchange K = {K_BARE:.2f} eV")
print(f"  bare splitting 2K = {2 * K_BARE:.4f} eV")
print(f"  static screened splitting 2K/eps_inf = {split_static:.4f} eV")
print(f"  exact, medium at 1500 eV, levels 1 eV apart: {split_fast:.4f} eV")
print(f"  exact, medium at {OMEGA_MEDIUM:.0f} eV, 1 eV apart: {split_1:.4f} eV")
print(f"  exact, medium at {OMEGA_MEDIUM:.0f} eV, 5 eV apart: {split_5:.4f} eV")
print(f"  Coulomb-hole shift: static {hole_static:.4f} eV, "
      f"exact at 1500 eV {hole_fast:.4f} eV")
print(f"Ions: rough static permittivity {EPS_STATIC:.1f}, "
      f"inverse {1 / EPS_STATIC:.3f}")
print(f"  ionic relaxation energy at a = 0.10 nm: {ionic_energy:.3f} eV")
print(f"Pores: porosity {POROSITY:.2f}, film eps_inf {eps_film:.3f}, "
      f"inverse {1 / eps_film:.3f}")
print(f"  change of alpha if film value is used: {naive_shift:+.3f}")
print(f"  change of W/U, dense radius {R_DENSE:.1f} nm: {pore_shift:+.3f}")
print("PASS")
```

It prints:

```
lattice constant 0.357 nm, polarizability 0.0029 nm^3
eps_inf: Clausius-Mossotti 2.0927
eps_inf: lattice sum [100] 2.0926, [111] 2.0926
1/eps_inf = 0.4779
Screened/bare interaction of two orbitals (a = 0.10 nm):
  R = 0.357 nm: W/v = 0.4353
  R = 0.714 nm: W/v = 0.4767
  R = 1.428 nm: W/v = 0.4822
Orbital: a (nm), U (eV), W (eV), W/U, K_sl (eV), alpha_linear
  0.06   13.540   9.358  0.6911   -1.5669  0.6507
  0.10    8.124   4.208  0.5179   -0.4008  0.4929
  0.15    5.416   2.485  0.4588   -0.1238  0.4462
  0.20    4.062   1.917  0.4719   -0.0528  0.4649
  0.30    2.708   1.296  0.4785   -0.0157  0.4754
  0.50    1.625   0.776  0.4778   -0.0034  0.4767
  0.80    1.016   0.485  0.4774   -0.0008  0.4770
W at a = 0.10 nm from 968 dipoles, smeared driving field: 4.206 eV
Curvature left at a = 0.10 nm:
  alpha = 0.000: +3.807 eV
  alpha = 0.250: +1.876 eV
  alpha = 0.478: +0.116 eV
  alpha = 1.000: -3.916 eV
Two-electron model: bare exchange K = 1.00 eV
  bare splitting 2K = 2.0000 eV
  static screened splitting 2K/eps_inf = 0.9557 eV
  exact, medium at 1500 eV, levels 1 eV apart: 0.9557 eV
  exact, medium at 15 eV, 1 eV apart: 0.9511 eV
  exact, medium at 15 eV, 5 eV apart: 0.8282 eV
  Coulomb-hole shift: static -0.2611 eV, exact at 1500 eV -0.2609 eV
Ions: rough static permittivity 3.9, inverse 0.256
  ionic relaxation energy at a = 0.10 nm: 0.900 eV
Pores: porosity 0.30, film eps_inf 1.719, inverse 0.582
  change of alpha if film value is used: +0.104
  change of W/U, dense radius 1.0 nm: +0.018
PASS
```
